# Speed of step-density waves with absorbing steps and desorption: test program

```python
"""Step-density waves on a vicinal surface with desorption.

Result under test: a long wave of step density travels at
    2 * area * net_flux * xs * (tanh u - u / cosh(u)^2),  u = L / (2 xs),
and stands still when no adatom desorbs.
area: surface area per atom in one layer (nm^2); L: terrace width (nm)
net_flux: deposition minus equilibrium desorption (1/(nm^2 s))
xs: diffusion length before desorption (nm)
Steps descend along +x. Each terrace feeds the step at its left end
(as the lower terrace) and the step at its right end (as the upper one).
The terrace diffusion equation is solved by Chebyshev collocation.
"""
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants

KB = constants.k / constants.e          # eV/K

# Rough round parameters in the regime of very flat Si(111)
TEMPERATURE = 1500.0                    # K
JUMP = 0.384                            # nm
AREA = JUMP**2 * np.sqrt(3) / 4         # nm^2, two atoms per surface cell
ATTEMPT = 1.0e13                        # 1/s
E_MOVE, E_DESORB, E_FORM = 1.1, 3.6, 0.5  # eV
WIDTH = 3000.0                          # nm
EXCESS = 0.04                           # flux / equilibrium flux - 1
STEP_HEIGHT = 0.314                     # nm


def surface(temperature):
    """Diffusion coefficient, desorption time, equilibrium density."""
    kt = KB * temperature
    diffusion = JUMP**2 * ATTEMPT / 4 * np.exp(-E_MOVE / kt)
    lifetime = np.exp(E_DESORB / kt) / ATTEMPT
    density = np.exp(-E_FORM / kt) / AREA
    return diffusion, lifetime, density


DIFF, TAU, C_EQ = surface(TEMPERATURE)
XS = np.sqrt(DIFF * TAU)
FLUX_EQ = C_EQ / TAU
FLUX = (1 + EXCESS) * FLUX_EQ
NET = FLUX - FLUX_EQ

# Collocation derivative on the unit interval, nodes increasing from 0 to 1
ORDER = 20
index = np.arange(ORDER + 1)
nodes = (1 - np.cos(np.pi * index / ORDER)) / 2
weights = np.ones(ORDER + 1)
weights[[0, -1]] = 2
weights *= (-1.0)**index
gaps_between = nodes[:, None] - nodes[None, :] + np.eye(ORDER + 1)
DERIV = np.outer(weights, 1 / weights) / gaps_between
DERIV -= np.diag(DERIV.sum(axis=1))


def terrace(width, loss=1 / TAU, flux=FLUX, attach=(0.0, 0.0), drift=0.0):
    """Fluxes into left and right step, and the mid-terrace density.

    attach: attachment lengths (nm) at the two ends; drift: nm/s along +x.
    The unknown is the density minus its equilibrium value.
    """
    first = DERIV / width
    scale = width**2 / DIFF
    matrix = DERIV @ DERIV - scale * (drift * first
                                      + loss * np.eye(ORDER + 1))
    source = np.full(ORDER + 1, -scale * (flux - loss * C_EQ))
    matrix[0] = -attach[0] * first[0]
    matrix[0, 0] += 1
    matrix[-1] = attach[1] * first[-1]
    matrix[-1, -1] += 1
    source[[0, -1]] = 0
    extra = np.linalg.solve(matrix, source)
    slope = first @ extra
    left = DIFF * slope[0] - drift * (C_EQ + extra[0])
    right = -DIFF * slope[-1] + drift * (C_EQ + extra[-1])
    return left, right, C_EQ + extra[ORDER // 2]


def train_speed(width, **options):
    left, right, _ = terrace(width, **options)
    return AREA * (left + right)


def kinematic_speed(width, **options):
    """Numerical derivative of step current with respect to step density."""
    density = 1 / width
    h = 0.01 * density

    def current(rho):
        return rho * train_speed(1 / rho, **options)
    return (8 * (current(density + h) - current(density - h))
            - current(density + 2 * h) + current(density - 2 * h)) / (12 * h)


def formula_speed(width, xs, net):
    u = width / (2 * xs)
    return 2 * AREA * net * xs * (np.tanh(u) - u / np.cosh(u)**2)


def simulate(count, **options):
    """Speed and growth rate of a one-wavelength disturbance of the train."""
    sample = WIDTH * (1 + 0.01 * np.cos(np.pi * (np.arange(9) + 0.5) / 9))
    data = np.array([terrace(w, **options)[:2] for w in sample])
    from_front = Chebyshev.fit(sample, data[:, 0], 6)
    from_back = Chebyshev.fit(sample, data[:, 1], 6)
    number = np.arange(count)
    wave_number = 2 * np.pi / (count * WIDTH)

    def velocity(position):
        gap = np.roll(position, -1) - position
        gap[-1] += count * WIDTH
        return AREA * (from_front(gap) + from_back(np.roll(gap, 1)))

    x = number * WIDTH + 1e-4 * WIDTH * np.cos(2 * np.pi * number / count)
    start = np.exp(-1j * wave_number * x).sum()
    dt = 0.1 * WIDTH / train_speed(WIDTH, **options)
    for _ in range(100):
        k1 = velocity(x)
        k2 = velocity(x + dt / 2 * k1)
        k3 = velocity(x + dt / 2 * k2)
        k4 = velocity(x + dt * k3)
        x = x + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    ratio = np.exp(-1j * wave_number * x).sum() / start
    duration = 100 * dt
    return (-np.angle(ratio) / (wave_number * duration),
            np.log(abs(ratio)) / duration)


# Terrace solution, step speed and wave speed, for growth and evaporation
for flux in (FLUX, 0.0):
    net = flux - FLUX_EQ
    ratios = []
    for u in (0.1, 0.5, 1.0, 2.0, 3.0):
        width = 2 * u * XS
        left, right, middle = terrace(width, flux=flux)
        expected = net * XS * np.tanh(u)
        assert abs(left / expected - 1) < 1e-7
        assert abs(right / expected - 1) < 1e-7
        profile = C_EQ + net * TAU * (1 - 1 / np.cosh(u))
        assert abs(middle / profile - 1) < 1e-8
        numeric = kinematic_speed(width, flux=flux)
        assert abs(numeric / formula_speed(width, XS, net) - 1) < 1e-5
        ratios.append(numeric / train_speed(width, flux=flux))
        assert abs(ratios[-1] - (1 - 2 * u / np.sinh(2 * u))) < 1e-5
    assert np.all(np.diff(ratios) > 0) and 0 < ratios[0] < ratios[-1] < 1
speeds = [kinematic_speed(2 * u * XS) for u in (0.1, 0.5, 1.0, 2.0, 3.0)]
assert np.all(np.diff(speeds) > 0)

# Weak desorption: the wave speed falls as the inverse square of xs
for u, tolerance in ((0.1, 0.01), (0.05, 0.0025)):
    width = 2 * u * XS
    cubic = AREA * NET * width**3 / (6 * XS**2)
    assert abs(kinematic_speed(width) / cubic - 1) < tolerance

# Complete condensation: long waves stand still, even with barriers
for lengths in ((0.0, 0.0), (200.0, 200.0), (0.0, 500.0)):
    options = dict(loss=0.0, flux=NET, attach=lengths)
    full_speed = train_speed(WIDTH, **options)
    assert abs(full_speed / (AREA * NET * WIDTH) - 1) < 1e-7
    assert abs(kinematic_speed(WIDTH, **options)) < 1e-6 * full_speed

# Simulated trains: finite wavelength, with and without desorption
U = WIDTH / (2 * XS)
V = train_speed(WIDTH)
WAVE = formula_speed(WIDTH, XS, NET)
slope_term = AREA * NET * WIDTH / np.cosh(U)**2
finite, finite_full = {}, {}
for count in (10, 40):
    phi = 2 * np.pi / count
    finite[count], growth = simulate(count)
    predicted = V - slope_term * np.sin(phi) / phi
    assert abs(finite[count] / predicted - 1) < 1e-5
    assert abs(growth) * WIDTH / V < 1e-7
    finite_full[count], growth = simulate(count, loss=0.0, flux=NET)
    predicted = AREA * NET * WIDTH * (1 - np.sin(phi) / phi)
    assert abs(finite_full[count] / predicted - 1) < 1e-4
    assert abs(growth) * WIDTH / V < 1e-7
assert abs(finite[40] - WAVE) < abs(finite[10] - WAVE) / 10
assert finite_full[40] < finite_full[10] / 10

# Sizes of neglected effects
KT = KB * TEMPERATURE
d_hot, tau_hot, c_hot = surface(TEMPERATURE + 1)
net_hot = FLUX - c_hot / tau_hot
wave_hot = formula_speed(WIDTH, np.sqrt(d_hot * tau_hot), net_hot)
ATTACH = 100.0                          # nm, trial attachment length
wave_attach = kinematic_speed(WIDTH, attach=(ATTACH, ATTACH))
speed_es, growth_es = simulate(40, attach=(0.0, ATTACH))
gain_es = growth_es * 40 * WIDTH / speed_es
assert gain_es < 0
FIELD, CHARGE = 5.0e-7, 0.1             # V/nm and elementary charges, rough
drift = DIFF * FIELD * CHARGE / KT
speed_down, growth_down = simulate(40, drift=drift)
speed_up, growth_up = simulate(40, drift=-drift)
gain_down = growth_down * 40 * WIDTH / speed_down
gain_up = growth_up * 40 * WIDTH / speed_up
assert gain_down * gain_up < 0

middle = terrace(WIDTH)[2]
drive = KT * np.log(middle / C_EQ)
LINE_ENERGY = 0.15                      # eV/nm, rough
barrier = np.pi * LINE_ENERGY**2 * AREA / drive
attempts = DIFF * middle**2 * WIDTH**2 * WIDTH / V
nuclei = attempts * np.exp(-barrier / KT)
line_min = np.sqrt(drive * KT * np.log(attempts) / (np.pi * AREA))
REPULSION = 0.1                         # eV nm, rough
repulsion_ratio = 2 * REPULSION * AREA / WIDTH**3 / KT

print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal energy: {KT:.4f} eV")
print(f"jump length: {JUMP:.3f} nm")
print(f"area per atom: {AREA:.4f} nm^2")
print(f"attempt frequency: {ATTEMPT:.1e} 1/s")
print(f"diffusion barrier: {E_MOVE:.1f} eV")
print(f"desorption barrier: {E_DESORB:.1f} eV")
print(f"adatom formation energy: {E_FORM:.1f} eV")
print(f"terrace width L: {WIDTH:.0f} nm")
print(f"step height: {STEP_HEIGHT:.3f} nm")
print(f"miscut: {np.degrees(STEP_HEIGHT / WIDTH):.4f} degree")
print(f"diffusion coefficient: {DIFF:.3e} nm^2/s")
print(f"desorption time: {TAU:.4f} s")
print(f"diffusion length xs: {XS:.1f} nm")
print(f"u = L/(2 xs): {U:.4f}")
print(f"equilibrium coverage: {AREA * C_EQ:.4f} layer")
print(f"equilibrium flux: {AREA * FLUX_EQ:.5f} layer/s")
print(f"deposition flux: {AREA * FLUX:.5f} layer/s")
print(f"net flux: {AREA * NET:.6f} layer/s")
print(f"flux excess over equilibrium: {100 * EXCESS:.1f} percent")
print(f"tanh u: {np.tanh(U):.4f}")
print(f"u/cosh^2 u: {U / np.cosh(U)**2:.4f}")
print(f"step speed: {V:.3f} nm/s")
print(f"long-wave speed, formula: {WAVE:.3f} nm/s")
print(f"long-wave speed, numerical: {kinematic_speed(WIDTH):.3f} nm/s")
print(f"long-wave speed, converted: {10 * WAVE:.2f} angstrom/s")
print(f"wave speed / step speed: {WAVE / V:.4f}")
print(f"simulated wave, 40 steps: {finite[40]:.3f} nm/s")
print(f"simulated wave, 10 steps: {finite[10]:.3f} nm/s")
print("Complete condensation, same net flux:")
print(f"  step speed: {AREA * NET * WIDTH:.3f} nm/s")
print(f"  simulated wave, 40 steps: {finite_full[40]:.4f} nm/s")
print(f"  simulated wave, 10 steps: {finite_full[10]:.4f} nm/s")
print("Wave speed / step speed at other u:")
for u in (0.1, 0.5, 1.0, 2.0, 3.0):
    value = formula_speed(2 * u * XS, XS, NET) / train_speed(2 * u * XS)
    print(f"  u = {u:.1f}: {value:.4f}")
print("Neglected effects:")
print(f"  wave speed if 1 K hotter: {wave_hot:.3f} nm/s")
print(f"  trial attachment length: {ATTACH:.0f} nm")
print(f"  wave speed, both sides so: {wave_attach:.3f} nm/s")
print(f"  log gain per wavelength, upper side so: {gain_es:.2e}")
print(f"  field: {FIELD * 1e7:.1f} V/cm; charge: {CHARGE:.1f} e")
print(f"  adatom drift speed: {drift:.2f} nm/s")
print(f"  log gain, drift down steps: {gain_down:.2e}")
print(f"  log gain, drift up steps: {gain_up:.2e}")
print(f"  mid-terrace driving energy: {drive:.3e} eV")
print(f"  island line energy: {LINE_ENERGY:.2f} eV/nm")
print(f"  island barrier: {barrier:.2f} eV")
print(f"  islands per L^2 per step passage: {nuclei:.1e}")
print(f"  line energy for one island: {line_min:.3f} eV/nm")
print(f"  terrace diffusion time L^2/D: {WIDTH**2 / DIFF:.3f} s")
print(f"  step passage time L/v: {WIDTH / V:.1f} s")
print(f"  step repulsion coefficient: {REPULSION:.1f} eV nm")
print(f"  step repulsion energy / kT: {repulsion_ratio:.1e}")
print("all tests passed")
```

It prints:

```
temperature: 1500 K
thermal energy: 0.1293 eV
jump length: 0.384 nm
area per atom: 0.0639 nm^2
attempt frequency: 1.0e+13 1/s
diffusion barrier: 1.1 eV
desorption barrier: 3.6 eV
adatom formation energy: 0.5 eV
terrace width L: 3000 nm
step height: 0.314 nm
miscut: 0.0060 degree
diffusion coefficient: 7.426e+07 nm^2/s
desorption time: 0.1246 s
diffusion length xs: 3041.7 nm
u = L/(2 xs): 0.4931
equilibrium coverage: 0.0209 layer
equilibrium flux: 0.16773 layer/s
deposition flux: 0.17444 layer/s
net flux: 0.006709 layer/s
flux excess over equilibrium: 4.0 percent
tanh u: 0.4567
u/cosh^2 u: 0.3903
step speed: 18.640 nm/s
long-wave speed, formula: 2.711 nm/s
long-wave speed, numerical: 2.711 nm/s
long-wave speed, converted: 27.11 angstrom/s
wave speed / step speed: 0.1454
simulated wave, 40 steps: 2.777 nm/s
simulated wave, 10 steps: 3.739 nm/s
Complete condensation, same net flux:
  step speed: 20.127 nm/s
  simulated wave, 40 steps: 0.0827 nm/s
  simulated wave, 10 steps: 1.2984 nm/s
Wave speed / step speed at other u:
  u = 0.1: 0.0066
  u = 0.5: 0.1491
  u = 1.0: 0.4486
  u = 2.0: 0.8534
  u = 3.0: 0.9703
Neglected effects:
  wave speed if 1 K hotter: 1.277 nm/s
  trial attachment length: 100 nm
  wave speed, both sides so: 2.903 nm/s
  log gain per wavelength, upper side so: -2.57e-03
  field: 5.0 V/cm; charge: 0.1 e
  adatom drift speed: 28.73 nm/s
  log gain, drift down steps: 1.11e-03
  log gain, drift up steps: -1.11e-03
  mid-terrace driving energy: 5.695e-04 eV
  island line energy: 0.15 eV/nm
  island barrier: 7.93 eV
  islands per L^2 per step passage: 2.7e-11
  line energy for one island: 0.117 eV/nm
  terrace diffusion time L^2/D: 0.121 s
  step passage time L/v: 160.9 s
  step repulsion coefficient: 0.1 eV nm
  step repulsion energy / kT: 3.7e-12
all tests passed
```
